# Corner rounding of a right-angled pattern under Gaussian blur: a numerical check

```python
# Result under test: a large right-angled corner (intensity 1 in x>0, y>0),
# blurred linearly by a Gaussian of standard deviation s per axis, has its
# half-intensity contour at d = sqrt(2) s Phi^-1(1/sqrt 2) = 0.77 s from the
# ideal corner along the diagonal. Phi = normal cumulative function (ndtr),
# ndtri = its inverse, u = coordinate x/s = y/s of the diagonal crossing.
import numpy as np
from scipy.constants import e as electron_charge
from scipy.integrate import quad, dblquad
from scipy.ndimage import gaussian_filter
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri, erf

root2 = np.sqrt(2.0)


def density(v):
    return np.exp(-v * v / 2) / np.sqrt(2 * np.pi)


def polar_intensity(x, y):
    """Blurred quadrant at (x, y), x, y > 0, s = 1, by summing over rays.

    A ray of length R to the nearest edge loses the weight exp(-R^2/2)."""
    def lost(angle):
        c, q = np.cos(angle), np.sin(angle)
        to_left = -x / c if c < 0 else np.inf
        to_bottom = -y / q if q < 0 else np.inf
        return np.exp(-min(to_left, to_bottom) ** 2 / 2)
    breaks = [np.pi, np.pi + np.arctan2(y, x), 1.5 * np.pi]
    value = quad(lost, np.pi / 2, 2 * np.pi, points=breaks, limit=200)[0]
    return 1 - value / (2 * np.pi)


# Product formula against the ray integral, on and off the diagonal
for x, y in [(0.2, 0.2), (0.3, 1.2), (1.0, 2.0)]:
    assert abs(polar_intensity(x, y) - ndtr(x) * ndtr(y)) < 1e-7

# Diagonal crossing and shortest distance, contour found from ray integrals
u = ndtri(1 / root2)
retreat_ratio = root2 * u
angles = np.arange(10, 81, 5)
radii = []
for degrees in angles:
    a = np.radians(degrees)
    radii.append(brentq(lambda r: polar_intensity(r * np.cos(a),
                                                  r * np.sin(a)) - 0.5,
                        0.05, 12))
radii = np.array(radii)
assert angles[np.argmin(radii)] == 45
assert abs(radii.min() - retreat_ratio) < 1e-6

# Hand calculation by the integrated Gaussian series
series_target = np.sqrt(2 * np.pi) * (1 / root2 - 0.5)


def series(v):
    return v - v**3 / 6 + v**5 / 40 - v**7 / 336


u_series = brentq(lambda v: series(v) - series_target, 0, 1)
assert abs(u_series - u) < 5e-6

# Slope along the diagonal against a finite difference of the ray integral
step = 1e-3
slope_numeric = (polar_intensity(u + step, u + step)
                 - polar_intensity(u - step, u - step)) / (2 * root2 * step)
assert abs(slope_numeric - density(u)) < 1e-5

# Worked example: rough values for electron-beam mask writing, lengths in nm
beam_blur, resist_blur, pad_side = 8.0, 6.0, 400
s = np.hypot(beam_blur, resist_blur)
retreat = retreat_ratio * s
slope = density(u) / s
margin = 100


def blurred_pad(side):
    """Square pad on 1 nm pixels, blurred by the beam and then the resist."""
    image = np.zeros((side + 2 * margin, side + 2 * margin))
    image[margin:margin + side, margin:margin + side] = 1
    for width in (beam_blur, resist_blur):
        image = gaussian_filter(image, width, mode="constant", truncate=8)
    return image


def crossing(profile, threshold):
    """First upward crossing, measured from the ideal edge, in nm."""
    i = int(np.argmax(profile >= threshold))
    part = (threshold - profile[i - 1]) / (profile[i] - profile[i - 1])
    return i - 1 + part + 0.5 - margin


def corner_position(threshold):
    return root2 * s * ndtri(np.sqrt(threshold))


image = blurred_pad(pad_side)
diagonal = np.diag(image)
edge_profile = image[:, margin + pad_side // 2]
image_retreat = root2 * crossing(diagonal, 0.5)
assert abs(image_retreat - retreat) < 0.03

# Other thresholds: dose error, uniform background, blurred amplitude.
# The contour level stays at half of the nominal clear intensity; it does not
# follow the changed value deep inside the pattern.
backscatter_ratio, backscatter_range, filling = 0.5, 10000.0, 0.5
dose_error = 0.05
background = backscatter_ratio * filling
threshold_dose = 0.5 / (1 + dose_error)
threshold_background = 0.5 - background
threshold_amplitude = 1 / root2
for threshold in (threshold_dose, threshold_background, threshold_amplitude):
    assert abs(root2 * crossing(diagonal, threshold)
               - corner_position(threshold)) < 0.03
    assert abs(crossing(edge_profile, threshold)
               - s * ndtri(threshold)) < 0.03
dose_shift = corner_position(threshold_dose) - retreat
edge_dose = s * ndtri(threshold_dose)
edge_background = s * ndtri(threshold_background)
corner_background = corner_position(threshold_background)
relative_background = corner_background - root2 * edge_background

# Finite pad: the opposite edges remove some intensity
small_side = 30


def finite_retreat(side):
    ratio = side / s
    v = brentq(lambda w: ndtr(w) - ndtr(w - ratio) - 1 / root2, 0, ratio / 2)
    return root2 * s * v


small_retreat = finite_retreat(small_side)
small_image_retreat = root2 * crossing(np.diag(blurred_pad(small_side)), 0.5)
assert abs(small_image_retreat - small_retreat) < 0.03
finite_shift = finite_retreat(pad_side) - retreat
assert abs(finite_shift) < 1e-6

# Backscatter from the pad itself, at its corner
self_background = backscatter_ratio * (erf(pad_side / backscatter_range) / 2)**2
self_numeric = backscatter_ratio * dblquad(
    lambda y, x: np.exp(-(x * x + y * y) / backscatter_range**2)
    / (np.pi * backscatter_range**2), 0, pad_side, 0, pad_side)[0]
assert abs(self_numeric / self_background - 1) < 1e-6
self_shift = -self_background / slope

# Counting noise: random landings, averaged only by the resist blur
dose = 20.0                                        # uC/cm2
electrons = dose * 1e-6 / electron_charge / 1e14   # per nm2
t = u * s
noise = (ndtr(t / np.sqrt(beam_blur**2 + resist_blur**2 / 2))
         / np.sqrt(4 * np.pi * resist_blur**2 * electrons))
rng = np.random.default_rng(7)
window, trials = 65.0, 4000
samples = np.empty(trials)
for k in range(trials):
    count = rng.poisson(electrons * window**2)
    landing = (window * rng.random((2, count))
               + beam_blur * rng.standard_normal((2, count)))
    r2 = (landing[0] - t)**2 + (landing[1] - t)**2
    samples[k] = np.exp(-r2 / (2 * resist_blur**2)).sum()
samples /= 2 * np.pi * resist_blur**2 * electrons
# Tolerances are about five standard errors of the simulation
assert abs(samples.mean() - 0.5) < 5 * noise / np.sqrt(trials)
assert abs(samples.std(ddof=1) / noise - 1) < 5 / np.sqrt(2 * trials)
noise_shift = noise / slope

# Blur shape: uniform disc of radius 2s has the same variance per axis


def disc_fraction(v):
    """Part of a disc of radius 2, centred at (v, v), inside the quadrant."""
    strips = v * np.sqrt(4 - v * v) + 4 * np.arcsin(v / 2)
    return (np.pi + strips + v * v) / (4 * np.pi)


disc_u = brentq(lambda v: disc_fraction(v) - 0.5, 0, 1.4)
grid = (np.arange(2000) + 0.5) / 500 - 2
gx, gy = np.meshgrid(grid, grid)
inside = gx**2 + gy**2 < 4
assert abs((gx[inside]**2).mean() - 1) < 1e-3
counted = ((gx > -disc_u) & (gy > -disc_u) & inside).sum() / inside.sum()
assert abs(counted - 0.5) < 2e-3
disc_retreat = root2 * disc_u * s

print("GENERAL RESULT (lengths in units of s)")
print(f"intensity at the ideal corner: {polar_intensity(1e-9, 1e-9):.4f}")
print(f"required Phi(u) = 1/sqrt(2): {1 / root2:.5f}")
print(f"series target sqrt(2 pi)(1/sqrt2 - 1/2): {series_target:.5f}")
print(f"series value at u = 0.545: {series(0.545):.5f}")
print(f"u from the series: {u_series:.5f}")
print(f"u from the inverse normal function: {u:.5f}")
print(f"retreat d/s, formula: {retreat_ratio:.5f}")
print(f"retreat d/s, ray integration: {radii.min():.5f}")
for degrees in (15, 30, 45):
    r = radii[list(angles).index(degrees)]
    print(f"corner-to-contour distance/s at {degrees} deg: {r:.4f}")
print(f"normal density phi(u) = s dI/dd: {density(u):.4f}")
print(f"blurred amplitude, retreat d/s: "
      f"{corner_position(threshold_amplitude) / s:.4f}")
print(f"blurred amplitude, straight-edge shift/s: "
      f"{ndtri(threshold_amplitude):.4f}")
print("EXAMPLE: ELECTRON-BEAM MASK WRITING (rough inputs)")
print(f"beam blur: {beam_blur:.1f} nm")
print(f"resist blur: {resist_blur:.1f} nm")
print(f"total blur s: {s:.1f} nm")
print(f"pad side: {pad_side} nm")
print(f"retreat, formula: {retreat:.3f} nm")
print(f"retreat, twice-blurred pixel image: {image_retreat:.3f} nm")
print(f"slope of I along the diagonal: {slope:.5f} per nm")
print("NEGLECTED EFFECTS (level fixed at half nominal dose; positive = inward)")
print(f"finite 400 nm pad, change below: {1e-6:.0e} nm")
print(f"retreat for a {small_side} nm pad: {small_retreat:.3f} nm")
print(f"dose error: +{100 * dose_error:.0f} %")
print(f"dose error, corner contour shift: {dose_shift:.3f} nm")
print(f"dose error, straight-edge shift: {edge_dose:.3f} nm")
print(f"backscatter ratio: {backscatter_ratio:.2f}")
print(f"backscatter range: {backscatter_range / 1000:.0f} um")
print(f"own backscatter at pad corner: {self_background:.2e} of clear dose")
print(f"own backscatter, corner shift: {self_shift:.4f} nm")
print(f"neighbourhood filling: {filling:.2f}")
print(f"neighbourhood background: {background:.2f} of clear dose")
print(f"with it, contour from ideal corner: {abs(corner_background):.3f} nm")
print(f"with it, straight-edge shift: {edge_background:.3f} nm")
print(f"with it, retreat from shifted edges: {relative_background:.3f} nm")
print(f"dose: {dose:.0f} uC/cm2")
print(f"electrons per area: {electrons:.3f} per nm2")
print(f"noise of I at the contour, formula: {noise:.4f}")
print(f"noise of I at the contour, simulated: {samples.std(ddof=1):.4f}")
print(f"mean I at the contour, simulated: {samples.mean():.4f}")
print(f"noise, contour displacement (std. dev.): {noise_shift:.3f} nm")
print(f"uniform-disc blur, radius: {2 * s:.1f} nm")
print(f"uniform-disc blur, retreat: {disc_retreat:.3f} nm")
print("checks complete")
```

It prints:

```
GENERAL RESULT (lengths in units of s)
intensity at the ideal corner: 0.2500
required Phi(u) = 1/sqrt(2): 0.70711
series target sqrt(2 pi)(1/sqrt2 - 1/2): 0.51914
series value at u = 0.545: 0.51918
u from the series: 0.54495
u from the inverse normal function: 0.54495
retreat d/s, formula: 0.77068
retreat d/s, ray integration: 0.77068
corner-to-contour distance/s at 15 deg: 0.9933
corner-to-contour distance/s at 30 deg: 0.8146
corner-to-contour distance/s at 45 deg: 0.7707
normal density phi(u) = s dI/dd: 0.3439
blurred amplitude, retreat d/s: 1.4116
blurred amplitude, straight-edge shift/s: 0.5450
EXAMPLE: ELECTRON-BEAM MASK WRITING (rough inputs)
beam blur: 8.0 nm
resist blur: 6.0 nm
total blur s: 10.0 nm
pad side: 400 nm
retreat, formula: 7.707 nm
retreat, twice-blurred pixel image: 7.704 nm
slope of I along the diagonal: 0.03439 per nm
NEGLECTED EFFECTS (level fixed at half nominal dose; positive = inward)
finite 400 nm pad, change below: 1e-06 nm
retreat for a 30 nm pad: 8.016 nm
dose error: +5 %
dose error, corner contour shift: -0.692 nm
dose error, straight-edge shift: -0.597 nm
backscatter ratio: 0.50
backscatter range: 10 um
own backscatter at pad corner: 2.54e-04 of clear dose
own backscatter, corner shift: -0.0074 nm
neighbourhood filling: 0.50
neighbourhood background: 0.25 of clear dose
with it, contour from ideal corner: 0.000 nm
with it, straight-edge shift: -6.745 nm
with it, retreat from shifted edges: 9.539 nm
dose: 20 uC/cm2
electrons per area: 1.248 per nm2
noise of I at the contour, formula: 0.0306
noise of I at the contour, simulated: 0.0306
mean I at the contour, simulated: 0.4997
noise, contour displacement (std. dev.): 0.889 nm
uniform-disc blur, radius: 20.0 nm
uniform-disc blur, retreat: 9.651 nm
checks complete
```
